# Appendix: Silberstein-Applequist pair polarizabilities and Thole smearing

## 1. Two equal atoms in a field along their axis

Two identical atoms of polarizability $\alpha$ sit a distance $R$ apart on the $z$ axis, and a weak uniform field $E$ points along $z$. Gaussian atomic units are used throughout: a charge $Q$ has the potential $Q/r$, lengths are in bohr, and polarizabilities are volumes in bohr$^3$ (the SI polarizability is $4\pi\varepsilon_0$ times this volume). Each atom responds to the field at its centre with a dipole $\mu=\alpha E_{\rm loc}$.

Represent the dipole of atom B as a charge $-Q$ at $z=0$ and a charge $+Q$ at $z=d$, with $\mu=Qd$ and $d\ll R$. At $z=+R$ the $z$ component of the field is $Q/(R-d)^2-Q/R^2\simeq 2Qd/R^3$. At $z=-R$ it is $-Q/(R+d)^2+Q/R^2\simeq 2Qd/R^3$. On the axis the dipole field is therefore $+2\mu/R^3$ on both sides, and it reinforces a parallel dipole. Each atom feels $E$ plus the same factor times the dipole of the other, so the two equations are symmetric and the two atoms carry the same $\mu$:

$$\mu=\alpha\Big(E+\frac{2\mu}{R^3}\Big)\quad\Rightarrow\quad \mu=\frac{\alpha E}{1-2\alpha/R^3},\qquad \alpha_\parallel=\frac{2\mu}{E}=\frac{2\alpha}{1-2\alpha/R^3}. \tag{1}$$

Equation (1) is the sum of the series $\alpha E\,(1+t+t^2+\dots)$ with $t=2\alpha/R^3$: the field polarizes B, B polarizes A further, and so on. The series diverges at $t=1$, that is at $R^3=2\alpha$ or $R^6=4\alpha^2$. This is the polarization catastrophe. It occurs because the coupling $2/R^3$ grows without limit while the stiffness $1/\alpha$ of each atom stays fixed.

For conducting spheres, the distance at which it happens lies where the point picture has no basis. A grounded conducting sphere of radius $r_0$ has the outside potential $-Er\cos\theta+\mu\cos\theta/r^2$, which vanishes at $r_0$ for $\mu=r_0^3E$, so $\alpha=r_0^3$. Two such spheres touch at $R=2r_0$, and the pole at $R=2^{1/3}r_0$ is well inside contact. The divergence belongs to the model, and the cure followed below caps the coupling where the charge clouds overlap.

## 2. Model and dipole tensor

The assumptions for everything below are these. The nuclei are fixed. Each atom has an isotropic, static, linear dipole polarizability $\alpha_i>0$. Higher multipoles, hyperpolarizability, exchange and charge transfer are absent. The applied field $\mathbf E$ is uniform. Atom A is at $\mathbf r_A$, atom B at $\mathbf r_B$, with $\mathbf r_A-\mathbf r_B=R\,\mathbf n$ and $|\mathbf n|=1$.

A unit charge at the origin has the potential $f(r)$, with $f=1/r$ for a point charge. A charge $+Q$ at $\mathbf d$ and $-Q$ at the origin give $Qf(|\mathbf r-\mathbf d|)-Qf(r)\simeq-\boldsymbol\mu\cdot\nabla f$ to first order in $\mathbf d$. The field is minus the gradient of this, so the two signs cancel:

$$E_a=\sum_b T_{ab}\,\mu_b,\qquad T_{ab}=\partial_a\partial_b f. \tag{2}$$

For any spherical $f$, the rule $\partial_a r=n_a$ gives $\partial_b f=f'\,x_b/r$. Differentiating the product once more, with $\partial_a(x_b/r)=(\delta_{ab}-n_an_b)/r$, gives

$$T_{ab}=f''\,n_an_b+\frac{f'}{r}\,(\delta_{ab}-n_an_b). \tag{3}$$

The matrices $\mathbf{nn}$ and $1-\mathbf{nn}$ project on the axis and on the plane normal to it. Hence $T$ has the eigenvalue $T_\parallel=f''$ along $\mathbf n$ and the double eigenvalue $T_\perp=f'/r$ across it. $T$ is symmetric and unchanged under $\mathbf n\to-\mathbf n$, so the same matrix carries the field from B to A and from A to B. For $f=1/r$ one has $f'=-1/r^2$ and $f''=2/r^3$, so

$$T_\parallel=\frac{2}{R^3},\qquad T_\perp=-\frac1{R^3},\qquad T=\frac{3\,\mathbf{nn}-1}{R^3}. \tag{4}$$

The axial value agrees with Section 1. With this sign convention $T$ enters the local field with a plus sign.

## 3. Energy and response equations

The energy gives both the response equations and a direct criterion of stability. Model atom $i$ as a charge $Q$ bound to a core $-Q$ by a spring of constant $k_i$. Force balance $k_i\mathbf d=Q\mathbf E_{\rm loc}$ gives $\boldsymbol\mu=Q\mathbf d=(Q^2/k_i)\mathbf E_{\rm loc}$, so $\alpha_i=Q^2/k_i$, and the spring energy is $\tfrac12k_id^2=\mu^2/2\alpha_i$. A dipole in a field has the energy $-\boldsymbol\mu\cdot\mathbf E$, which for A in the field of B is $-\boldsymbol\mu_A\cdot T\boldsymbol\mu_B$, counted once for the pair. The total is

$$U=\frac{\mu_A^2}{2\alpha_A}+\frac{\mu_B^2}{2\alpha_B}-\boldsymbol\mu_A\cdot T\boldsymbol\mu_B-\mathbf E\cdot(\boldsymbol\mu_A+\boldsymbol\mu_B). \tag{5}$$

Setting the gradients with respect to $\boldsymbol\mu_A$ and $\boldsymbol\mu_B$ to zero, and using the symmetry of $T$ for the second,

$$\boldsymbol\mu_A=\alpha_A(\mathbf E+T\boldsymbol\mu_B),\qquad \boldsymbol\mu_B=\alpha_B(\mathbf E+T\boldsymbol\mu_A). \tag{6}$$

For $N$ atoms collect the dipoles in a $3N$ vector $\mu$ and the field, repeated $N$ times, in $b$. Then $U=\tfrac12\mu^{\mathsf T}M\mu-b^{\mathsf T}\mu$ with blocks $M_{ii}=1/\alpha_i$ and $M_{ij}=-T_{ij}$ for $i\ne j$. The stationary point solves $M\mu=b$, and there $U=\tfrac12 b^{\mathsf T}\mu-b^{\mathsf T}\mu=-\tfrac12\mathbf E\cdot\sum_i\boldsymbol\mu_i$. With $b=S\mathbf E$, where $S$ stacks $N$ unit matrices, the molecular polarizability tensor is $S^{\mathsf T}M^{-1}S$ and $U=-\tfrac12\mathbf E\cdot\boldsymbol\alpha\,\mathbf E$. The stationary point is a stable equilibrium only if it is a minimum, and it is the unique minimum exactly when $M$ is positive definite.

## 4. The pair polarizabilities

Because the atomic polarizabilities are isotropic, the axis and the two transverse directions decouple. In each channel $T$ is a number, and (6) is a pair of scalar equations. Insert the second in the first:

$$\mu_A=\alpha_AE+\alpha_AT\alpha_B(E+T\mu_A)\quad\Rightarrow\quad \mu_A=\frac{\alpha_A(1+\alpha_BT)}{1-\alpha_A\alpha_BT^2}\,E .$$

Exchanging A and B gives $\mu_B$ with the same denominator. Define

$$s=\sqrt{\alpha_A\alpha_B},\qquad \ell=s^{1/3},\qquad u=R/\ell,\qquad t=sT .$$

The numerators add to $\alpha_A+\alpha_B+2\alpha_A\alpha_BT$, and $\alpha_A\alpha_BT=s\,t$, $\alpha_A\alpha_BT^2=t^2$. So in each channel

$$\alpha=\frac{\mu_A+\mu_B}{E}=\frac{\alpha_A+\alpha_B+2st}{1-t^2}. \tag{7}$$

Equation (7) makes no use of the form of $T$ and holds for smeared dipoles as well. For point dipoles $s/R^3=1/u^3$, so $t_\parallel=2/u^3$ and $t_\perp=-1/u^3$. Then $2st_\parallel=4\alpha_A\alpha_B/R^3$, $t_\parallel^2=4\alpha_A\alpha_B/R^6$, $2st_\perp=-2\alpha_A\alpha_B/R^3$ and $t_\perp^2=\alpha_A\alpha_B/R^6$, which gives the Silberstein-Applequist formulas

$$\alpha_\parallel=\frac{\alpha_A+\alpha_B+4\alpha_A\alpha_B/R^3}{1-4\alpha_A\alpha_B/R^6},\qquad \alpha_\perp=\frac{\alpha_A+\alpha_B-2\alpha_A\alpha_B/R^3}{1-\alpha_A\alpha_B/R^6}. \tag{8}$$

The tensor in any orientation is $\alpha_\parallel\mathbf{nn}+\alpha_\perp(1-\mathbf{nn})$. For equal atoms (7) becomes $2\alpha(1+t)/(1-t^2)=2\alpha/(1-t)$, which reproduces (1). At large $R$, to first order in $R^{-3}$, the axial value exceeds $\alpha_A+\alpha_B$ by $4\alpha_A\alpha_B/R^3$ and each transverse value falls short of it by $2\alpha_A\alpha_B/R^3$. The mean $(\alpha_\parallel+2\alpha_\perp)/3$ is unchanged at that order because the point tensor is traceless.

The program tests (8) against a linear solve with a finite-difference Hessian of $1/r$ on a tilted axis, and against a model of finite charges on springs with full Coulomb forces. It tests $\alpha_\parallel$ also by direct minimization of (5).

## 5. Normal modes, stability and the two poles

In one channel put $x_i=\mu_i/\sqrt{\alpha_i}$. Then $\mu_i^2/2\alpha_i=x_i^2/2$ and $\mu_AT\mu_B=t\,x_Ax_B$. Rotate to $x_\pm=(x_A\pm x_B)/\sqrt2$, for which $x_A^2+x_B^2=x_+^2+x_-^2$ and $x_Ax_B=(x_+^2-x_-^2)/2$. The field term $\sqrt{\alpha_A}x_A+\sqrt{\alpha_B}x_B$ becomes $w_+x_++w_-x_-$ with $w_\pm=(\sqrt{\alpha_A}\pm\sqrt{\alpha_B})/\sqrt2$. The energy separates:

$$U=\tfrac12(1-t)x_+^2+\tfrac12(1+t)x_-^2-E\,(w_+x_++w_-x_-). \tag{9}$$

Stationarity gives $x_\pm=Ew_\pm/(1\mp t)$, and the total dipole is $w_+x_++w_-x_-$, so

$$\alpha=\frac{(\sqrt{\alpha_A}+\sqrt{\alpha_B})^2}{2(1-t)}+\frac{(\sqrt{\alpha_A}-\sqrt{\alpha_B})^2}{2(1+t)}. \tag{10}$$

Over the common denominator $1-t^2$ the numerator is $\tfrac12[(\alpha_A+\alpha_B+2s)(1+t)+(\alpha_A+\alpha_B-2s)(1-t)]=\alpha_A+\alpha_B+2st$, which is (7). The program checks both forms symbolically.

The six stiffnesses of the pair are $1\mp t_\parallel$ and, twice each, $1\mp t_\perp$. The rescaling by $\sqrt{\alpha_i}$ is an invertible change of variables, so it preserves the number of negative eigenvalues of $M$. A unique minimum exists if and only if

$$|t_\parallel|<1\quad\text{and}\quad|t_\perp|<1. \tag{11}$$

*Axial pole.* For point dipoles $t_\parallel=1$ at $u^3=2$, or $R^3=2s$, or

$$R_c^6=4\alpha_A\alpha_B. \tag{12}$$

The mode that softens is $x_+$ along the axis, the head-to-tail arrangement. With $R=R_c(1+\delta)$ one has $t_\parallel=(1+\delta)^{-3}\simeq1-3\delta$, and the first term of (10) gives, to leading order in $\delta$,

$$\alpha_\parallel\simeq\frac{(\sqrt{\alpha_A}+\sqrt{\alpha_B})^2}{6\,\delta}. \tag{13}$$

For $R<R_c$ the coefficient of $x_+^2$ in (9) is negative. The energy then falls without bound along $x_+$ even at zero field, the stationary point is a saddle, and (8) returns a number that describes no stable equilibrium. This applies to $\alpha_\perp$ too: it stays finite at $R_c$, but it is the response about a state that is unstable in the axial channel. Equations (8) are physical only for $R^6>4\alpha_A\alpha_B$.

*Transverse pole.* $t_\perp=-1$ at $u=1$, or $R^6=\alpha_A\alpha_B$, which lies inside $R_c$ by the factor $2^{1/3}$. The two soft modes are $x_-$, side-by-side antiparallel dipoles. With $R=\ell(1+\delta)$, $1+t_\perp\simeq3\delta$ and the second term of (10) gives $\alpha_\perp\simeq(\sqrt{\alpha_A}-\sqrt{\alpha_B})^2/6\delta$. For equal atoms $w_-=0$, the uniform field does not couple to the soft mode, and $\alpha_\perp=2\alpha/(1+\alpha/R^3)$ passes smoothly through the value $\alpha$ at $R^3=\alpha$. A finite polarizability is thus no evidence of stability. The number of negative eigenvalues of $M$ is 0 for $u^3>2$, 1 for $1<u^3<2$ and 3 for $u<1$. The program tests both radii as zeros of eigenvalues, both pole strengths, the finite value for equal atoms, and the counts.

*Iteration.* Solving (6) by simultaneous substitution produces increments that obey $\Delta\mu_A^{(n+1)}=\alpha_AT\Delta\mu_B^{(n)}$ and $\Delta\mu_B^{(n+1)}=\alpha_BT\Delta\mu_A^{(n)}$. Two steps multiply each increment by $\alpha_A\alpha_BT^2=t^2$. For a pair the iteration converges in a channel exactly when $|t|<1$ there. For more than two atoms this equivalence with stability can fail.

## 6. The smeared tensor

Thole's modification replaces the point charge behind (4) by a normalized spherical density whose width scales with $\ell=(\alpha_A\alpha_B)^{1/6}$. Let $\rho(u)\ge0$ be that density in the scaled length, with $\int_0^\infty4\pi u^2\rho\,du=1$, and let

$$q(u)=\int_0^u4\pi y^2\rho(y)\,dy,\qquad \phi(u)=\frac{q(u)}{u}+\int_u^\infty4\pi y\,\rho(y)\,dy .$$

Here $\phi$ is the potential of the cloud: a shell of radius $y<u$ acts as a point charge at the centre, and a shell with $y>u$ contributes the constant value charge$/y$. The physical potential is $f(r)=\phi(r/\ell)/\ell$, which tends to $1/r$ outside the cloud. Each derivative brings a factor $1/\ell$, so $T=\ell^{-3}\nabla_u\nabla_u\phi$, and since $\ell^3=s$,

$$t=sT=\nabla_u\nabla_u\phi .$$

This is the reason for the choice of width: the scaled coupling is a function of $u$ alone, so condition (11) becomes a condition on the shape of $\rho$ that is the same for every pair of atoms. The width is symmetric in A and B, so $T_{AB}=T_{BA}$ and the energy (5) stays valid. The density belongs to the pair. It may be read as a smeared dipole acting on a point dipole. When $\rho$ is the convolution of two clouds, it may also be read as the interaction of two smeared dipoles, since the interaction of two clouds is the potential of their convolution. Two equal spherical clouds require a non-negative Fourier transform of $\rho$.

Differentiate $\phi$ with $q'=4\pi u^2\rho$. The terms $q'/u=4\pi u\rho$ and $-4\pi u\rho$ cancel, leaving Gauss's law, and a second derivative follows:

$$\phi'=-\frac{q}{u^2},\qquad \phi''=\frac{2q}{u^3}-\frac{q'}{u^2}=\frac{2q}{u^3}-4\pi\rho .$$

By (3),

$$t_\perp=-\frac{q}{u^3},\qquad t_\parallel=\frac{2q}{u^3}-4\pi\rho(u),\qquad t_\parallel+2t_\perp=-4\pi\rho. \tag{14}$$

The trace is Poisson's equation; the smeared tensor is not traceless inside the cloud. Collect (3) as $(t_\parallel-t_\perp)\mathbf{nn}+t_\perp$, where $t_\parallel-t_\perp=3q/u^3-4\pi\rho$. This gives the form used in code:

$$T=\frac{3\lambda_5\,\mathbf{nn}-\lambda_3}{R^3},\qquad \lambda_3=q(u),\qquad\lambda_5=q(u)-\frac{4\pi}{3}u^3\rho(u), \tag{15}$$

with $t_\parallel=(3\lambda_5-\lambda_3)/u^3$ and $t_\perp=-\lambda_3/u^3$. The subscripts refer to the powers in $3\lambda_5R_aR_b/R^5-\lambda_3\delta_{ab}/R^3$. The two factors are tied by $\lambda_5=\lambda_3-u\lambda_3'/3$; a pair of damping functions that violates this relation is not the Hessian of a spherical potential.

For finite $\rho(0)$, $q\to(4\pi/3)\rho(0)u^3$ as $u\to0$. With

$$c=\frac{4\pi}{3}\rho(0), \tag{16}$$

(14) gives $t_\perp(0)=-c$ and $t_\parallel(0)=2c-3c=-c$. The tensor becomes isotropic and finite, and the axial coupling has changed sign: at the centre of the cloud the field opposes the dipole. At large $u$, $t_\parallel\to2/u^3>0$. The negative and positive parts of $t_\parallel$ balance, because $\int_0^\infty t_\parallel\,du=\phi'(\infty)-\phi'(0)=0$.

## 7. When smearing removes the catastrophe

A finite tensor is not enough, because (11) asks for $|t|<1$. The statement that smearing removes the catastrophe is true only if the cloud is wide enough.

Assume $\rho$ is non-increasing. The mean density inside radius $u$, $q/(\tfrac{4\pi}3u^3)$, then lies between $\rho(u)$ and $\rho(0)$. The lower limit says $\lambda_5\ge0$, and the upper says $q/u^3\le c$. Two consequences follow. First, $dt_\perp/du=3q/u^4-4\pi\rho/u=3\lambda_5/u^4\ge0$, so $t_\perp$ rises monotonically from $-c$ to 0. Second, $t_\parallel-t_\perp=3\lambda_5/u^3\ge0$, so $t_\parallel\ge t_\perp\ge-c$. All negative couplings are bounded by $c$ in magnitude, with the bound reached at $u=0$, and only $t_\parallel$ can be positive. Two separate conditions result.

(a) The head-to-tail pole is absent at all $R$ if and only if $\max_u t_\parallel<1$. If the maximum exceeds 1, at least one unstable window of distances remains, since $t_\parallel$ is negative at $u=0$ and tends to 0 at large $u$.

(b) The antiparallel modes are stable at all $R$, the limit $R\to0$ included, if and only if $c<1$. For $c>1$ continuity puts both $t_\perp$ and $t_\parallel$ below $-1$ at small $u$. Among the antiparallel modes, the two transverse ones soften first coming in from large $R$, since $t_\perp\le t_\parallel$.

When both hold, (7) is finite and physical for every $R$, and at coincidence all three channels give

$$\alpha(R\to0)=\frac{\alpha_A+\alpha_B-2sc}{1-c^2}. \tag{17}$$

For equal atoms this is $2\alpha/(1+c)$, which tends to the polarizability $\alpha$ of a single atom as $c\to1$.

## 8. The three Thole densities

Each form has one dimensionless parameter $a$, whose meaning differs from form to form. All three densities are non-increasing.

**Exponential.** $\rho=a^3e^{-au}/8\pi$, with $v=au$. Then $q=\tfrac12\int_0^vy^2e^{-y}dy$. Two integrations by parts give the antiderivative $-(y^2+2y+2)e^{-y}$, and $(4\pi/3)u^3\rho=v^3e^{-v}/6$. Hence

$$\lambda_3=1-\Big(1+v+\frac{v^2}2\Big)e^{-v},\qquad\lambda_5=1-\Big(1+v+\frac{v^2}2+\frac{v^3}6\Big)e^{-v},\qquad c=\frac{a^3}6. \tag{18}$$

With $1/u^3=a^3/v^3$ and $4\pi\rho=a^3e^{-v}/2$,

$$t_\parallel=a^3g(v),\qquad g(v)=\frac{2\lambda_3}{v^3}-\frac{e^{-v}}2 .$$

To locate the maximum use $\lambda_3'=v^2e^{-v}/2$, so $g'=e^{-v}/v-6\lambda_3/v^4+e^{-v}/2$. Take out the factor $-e^{-v}/v^4$ and write $e^v\lambda_3=\sum_{k\ge3}v^k/k!$:

$$g'=-\frac{e^{-v}}{v^4}\Big[6\sum_{k\ge3}\frac{v^k}{k!}-v^3-\frac{v^4}2\Big]=-e^{-v}\Big[-\frac14+6\sum_{k\ge5}\frac{v^{k-4}}{k!}\Big].$$

The $k=3$ term cancels $v^3$, and the $k=4$ term $v^4/4$ combines with $-v^4/2$. The last bracket increases monotonically from $-1/4$, so it has one zero: $g$ rises from $-1/6$ to a single maximum and then falls. Numerically the maximum is $g=0.017938$ at $v=2.8374$. Condition (a) is $a<0.017938^{-1/3}=3.8201$, and condition (b) is $a<6^{1/3}=1.8171$. Large $a$ means a narrow cloud, and $a\to\infty$ at fixed $u$ restores point dipoles.

Between the two thresholds the pole of (12) is gone, and antiparallel instabilities remain at short range. Expanding $e^{-y}$ under the integral gives $\lambda_3/v^3=\tfrac16-\tfrac v8+\dots$, so $g=\tfrac13-\tfrac v4-\tfrac12+\tfrac v2+\dots=-\tfrac16+\tfrac v4+\dots$. In terms of $c$, to first order in $v$,

$$t_\perp\simeq-c\,(1-\tfrac34v),\qquad t_\parallel\simeq-c\,(1-\tfrac32v),$$

and $t=-1$ is reached at

$$u_\perp\simeq\frac{4}{3a}\Big(1-\frac1c\Big),\qquad u_\parallel\simeq\frac{2}{3a}\Big(1-\frac1c\Big). \tag{19}$$

These estimates hold when $c$ is close to 1. The parameter $a$ is empirical. The value $a=2$, for example, lies in this intermediate regime.

We now have the pair polarizabilities, the conditions under which smearing makes a pair stable at every distance, and the resulting thresholds for the exponential density. The linear and cubic exponential densities remain, followed by chains and clusters, a worked example and notes on implementation.
